# Polyhedral Rotation Averages and the Single-Qubit Clifford 3-Design: verification in Python

```python
"""
Result under test: the average of D^l over the rotation groups T, O, I equals
the Haar average for every integer l up to 2, 3, 5, and fails at the next l.
Number of invariants in spin l: n_l = 1 - l + sum_i floor(l / n_i), where n_i
are the stabilizer orders of the three orbits of poles of the rotation axes.
Consequence: the single-qubit Clifford group (modulo phases) is the group O
and is a unitary 3-design, but not a 4-design.
U: 2x2 unitary; R: its 3x3 rotation; F_t: group mean of |tr U|^(2t).
All quantities are dimensionless except angles.
"""
from collections import Counter
from itertools import permutations, product
from math import comb
import numpy as np
from scipy.linalg import expm

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
LMAX = 15


def key(array):
    return tuple(np.round(np.asarray(array), 6).ravel() + 0.0)


def spin_half(axis, angle):
    axis = np.array(axis, dtype=float)
    axis /= np.linalg.norm(axis)
    return (np.cos(angle / 2) * np.eye(2)
            - 1j * np.sin(angle / 2) * np.einsum('i,ijk->jk', axis, PAULI))


def rotation(U):
    return np.array([[0.5 * np.trace(a @ U @ b @ U.conj().T).real
                      for b in PAULI] for a in PAULI])


def generate(generators):
    """Close a set of unitaries under products, ignoring global phases."""
    found = {key(np.eye(3)): np.eye(2, dtype=complex)}
    frontier = list(found.values())
    while frontier:
        fresh = []
        for U in frontier:
            for g in generators:
                V = g @ U
                k = key(rotation(V))
                if k not in found:
                    found[k] = V
                    fresh.append(V)
        frontier = fresh
        assert len(found) <= 60
    return list(found.values())


def axis_angle(U):
    V = U / np.sqrt(np.linalg.det(U) + 0j)
    c = 0.5 * np.trace(V).real
    if c < 0:
        V, c = -V, -c
    v = np.array([(0.5j * np.trace(s @ V)).real for s in PAULI])
    size = np.linalg.norm(v)
    if size < 1e-9:
        return np.array([0.0, 0.0, 1.0]), 0.0
    return v / size, 2 * np.arctan2(size, c)


def spin_matrices(l):
    m = np.arange(l, -l - 1, -1, dtype=float)
    plus = np.diag(np.sqrt(l * (l + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)])


def character(l, angle):
    if abs(angle) < 1e-9:
        return 2 * l + 1
    return np.sin((2 * l + 1) * angle / 2) / np.sin(angle / 2)


def pole_orders(elements):
    """Stabilizer order of each orbit of poles, found by explicit action."""
    rots = [rotation(U) for U in elements]
    poles = {}
    for U in elements:
        axis, angle = axis_angle(U)
        if angle > 1e-6:
            for v in (axis, -axis):
                poles[key(v)] = v
    orbits = {}
    for v in poles.values():
        orbit = frozenset(key(R @ v) for R in rots)
        orbits[orbit] = sum(np.allclose(R @ v, v, atol=1e-8) for R in rots)
    for orbit, order in orbits.items():
        assert len(orbit) * order == len(elements)
    return sorted(orbits.values())


def haar_nodes(degree):
    """Euler-angle product quadrature, exact for integer l up to degree."""
    n = degree + 1
    x, w = np.polynomial.legendre.leggauss(n)
    turns = 2 * np.pi * np.arange(n) / n
    nodes, weights = [], []
    for a in turns:
        for c in turns:
            for xb, wb in zip(x, w):
                nodes.append(spin_half([0, 0, 1], a)
                             @ spin_half([0, 1, 0], np.arccos(xb))
                             @ spin_half([0, 0, 1], c))
                weights.append(wb / (2 * n * n))
    return nodes, np.array(weights)


def twirl(nodes, weights, t):
    total = np.zeros((4 ** t, 4 ** t), dtype=complex)
    for U, w in zip(nodes, weights):
        A = np.eye(1)
        for _ in range(t):
            A = np.kron(A, U)
        total += w * np.kron(A, A.conj())
    return total


def multiplicity(t, l):
    return comb(2 * t, t - l) - (comb(2 * t, t - l - 1) if l < t else 0)


hadamard = np.array([[1, 1], [1, -1]], dtype=complex) / np.sqrt(2)
phase_gate = np.diag([1, 1j])
golden = (1 + np.sqrt(5)) / 2
tetra = [spin_half([0, 0, 1], np.pi), spin_half([1, 1, 1], 2 * np.pi / 3)]
groups = {'T': generate(tetra),
          'O': generate([hadamard, phase_gate]),
          'I': generate(tetra + [spin_half([0, 1, golden], 2 * np.pi / 5)])}
claimed = {'T': 2, 'O': 3, 'I': 5}

# The Clifford gates give every signed permutation of X, Y, Z with det +1.
signed = set()
for perm in permutations(range(3)):
    for signs in product([1, -1], repeat=3):
        M = np.diag(signs) @ np.eye(3)[list(perm)]
        if np.linalg.det(M) > 0:
            signed.add(key(M))
assert signed == {key(rotation(U)) for U in groups['O']}
print('Clifford group modulo phases, elements:', len(groups['O']))

# Character sum over a cyclic group.
for n in range(2, 7):
    for l in range(LMAX + 1):
        total = sum(character(l, 2 * np.pi * k / n) for k in range(n))
        assert abs(total - n * (2 * (l // n) + 1)) < 1e-9

# Group averages of the full matrices D^l.
J = [spin_matrices(l) for l in range(LMAX + 1)]
invariants = {}
for name, elements in groups.items():
    orders = pole_orders(elements)
    size = len(elements)
    assert len(orders) == 3
    assert abs(sum(1 / n for n in orders) - 1 - 2 / size) < 1e-12
    turns = [axis_angle(U) for U in elements]
    ranks, norms = [], []
    for l in range(LMAX + 1):
        P = np.zeros((2 * l + 1, 2 * l + 1), dtype=complex)
        for axis, angle in turns:
            D = expm(-1j * angle * np.einsum('i,ijk->jk', axis, J[l]))
            assert abs(np.trace(D) - character(l, angle)) < 1e-9
            P += D / size
        assert np.allclose(P @ P, P, atol=1e-9)
        assert np.allclose(P, P.conj().T, atol=1e-9)
        rank = np.trace(P).real
        assert abs(rank - (1 - l + sum(l // n for n in orders))) < 1e-9
        ranks.append(int(round(rank)))
        norms.append(np.linalg.norm(P))
    L = claimed[name]
    assert max(norms[1:L + 1]) < 1e-10 and norms[L + 1] > 0.5
    invariants[name] = ranks
    counts = Counter(int(round(np.degrees(a))) for _, a in turns)
    print(f'{name}: order {size}, pole stabilizer orders {orders}')
    print('  rotations by angle (degrees: number):', dict(sorted(counts.items())))
    print(f'  n_l for l = 0..{LMAX}:', *ranks)
    print(f'  largest norm of mean D^l, l = 1..{L}: {max(norms[1:L+1]):.1e};'
          f' norm at l = {L+1}: {norms[L+1]:.6f}')

# Frame potentials from traces, compared with the spin decomposition.
frame = {}
print('Haar F_t, t = 1..6:', *[multiplicity(t, 0) for t in range(1, 7)])
for name, elements in groups.items():
    values = []
    for t in range(1, 7):
        F = np.mean([abs(np.trace(U)) ** (2 * t) for U in elements])
        expected = sum(multiplicity(t, l) * invariants[name][l]
                       for l in range(t + 1))
        assert abs(F - expected) < 1e-8
        assert (abs(F - multiplicity(t, 0)) < 1e-8) == (t <= claimed[name])
        values.append(F)
    frame[name] = values
    print(f'{name} F_t, t = 1..6:', *[f'{F:.4f}' for F in values])

# Whole t-copy averages against Haar quadrature.
distances = {name: [] for name in groups}
for t in range(1, 5):
    haar = twirl(*haar_nodes(t), t)
    assert abs(np.trace(haar) - multiplicity(t, 0)) < 1e-9
    for name, elements in groups.items():
        mean = twirl(elements, np.full(len(elements), 1 / len(elements)), t)
        d2 = np.linalg.norm(mean - haar) ** 2
        assert abs(d2 - (frame[name][t - 1] - multiplicity(t, 0))) < 1e-8
        distances[name].append(d2)
for name in groups:
    print(f'{name} squared distance to Haar, t = 1..4:',
          *[f'{d:.6f}' for d in distances[name]])

# Worked example: moments of a transition probability.


def state(theta, phi):
    return np.array([np.cos(theta / 2), np.exp(1j * phi) * np.sin(theta / 2)])


def bloch(psi):
    return np.array([(psi.conj() @ s @ psi).real for s in PAULI])


angles_in, angles_out = (0.8, 0.5), (1.1, 0.9)
psi, phi_state = state(*angles_in), state(*angles_out)
m, n = bloch(psi), bloch(phi_state)
s_m, s_n = np.sum(m ** 4), np.sum(n ** 4)
print('input state polar, azimuth (rad):', *angles_in)
print('measured state polar, azimuth (rad):', *angles_out)
print('input Bloch vector m:', *[f'{v:.6f}' for v in m])
print('measured Bloch vector n:', *[f'{v:.6f}' for v in n])
print(f'component products: m {np.prod(m):.6f}, n {np.prod(n):.6f}')
print(f'sums of fourth powers: s_m {s_m:.6f}, s_n {s_n:.6f}')


def probabilities(nodes):
    return np.array([abs(phi_state.conj() @ U @ psi) ** 2 for U in nodes])


nodes, weights = haar_nodes(6)
p_haar = probabilities(nodes)
haar_moments = np.array([weights @ p_haar ** k for k in range(1, 7)])
assert np.allclose(haar_moments, [1 / (k + 1) for k in range(1, 7)], atol=1e-11)
print('Haar <p^k>, k = 1..6:', *[f'{v:.6f}' for v in haar_moments])
errors = {}
for name, elements in groups.items():
    p = probabilities(elements)
    geometric = [(1 + n @ rotation(U) @ m) / 2 for U in elements]
    assert np.allclose(p, geometric, atol=1e-11)
    moments = np.array([np.mean(p ** k) for k in range(1, 7)])
    errors[name] = moments - haar_moments
    assert np.max(np.abs(errors[name][:claimed[name]])) < 1e-11
    print(f'{name} <p^k>, k = 1..6:', *[f'{v:.6f}' for v in moments])

error_T = 0.75 * np.prod(n) * np.prod(m)
error_O = 5 / 96 * (s_n - 0.6) * (s_m - 0.6)
assert abs(errors['T'][2] - error_T) < 1e-11
assert abs(errors['O'][3] - error_O) < 1e-11
print(f"T error at k = 3: group sum {errors['T'][2]:.6e}, formula {error_T:.6e}")
print(f"O error at k = 4: group sum {errors['O'][3]:.6e}, formula {error_O:.6e}")
print(f"I error at k = 6: group sum {errors['I'][5]:.6e}")
print('checks complete')
```

Output:

```
Clifford group modulo phases, elements: 24
T: order 12, pole stabilizer orders [2, 3, 3]
  rotations by angle (degrees: number): {0: 1, 120: 8, 180: 3}
  n_l for l = 0..15: 1 0 0 1 1 0 2 1 1 2 2 1 3 2 2 3
  largest norm of mean D^l, l = 1..2: 4.4e-16; norm at l = 3: 1.000000
O: order 24, pole stabilizer orders [2, 3, 4]
  rotations by angle (degrees: number): {0: 1, 90: 6, 120: 8, 180: 9}
  n_l for l = 0..15: 1 0 0 0 1 0 1 0 1 1 1 0 2 1 1 1
  largest norm of mean D^l, l = 1..3: 2.7e-16; norm at l = 4: 1.000000
I: order 60, pole stabilizer orders [2, 3, 5]
  rotations by angle (degrees: number): {0: 1, 72: 12, 120: 20, 144: 12, 180: 15}
  n_l for l = 0..15: 1 0 0 0 0 0 1 0 0 0 1 0 1 0 0 1
  largest norm of mean D^l, l = 1..5: 5.2e-16; norm at l = 6: 1.000000
Haar F_t, t = 1..6: 1 2 5 14 42 132
T F_t, t = 1..6: 1.0000 2.0000 6.0000 22.0000 86.0000 342.0000
O F_t, t = 1..6: 1.0000 2.0000 5.0000 15.0000 51.0000 187.0000
I F_t, t = 1..6: 1.0000 2.0000 5.0000 14.0000 42.0000 133.0000
T squared distance to Haar, t = 1..4: 0.000000 0.000000 1.000000 8.000000
O squared distance to Haar, t = 1..4: 0.000000 0.000000 0.000000 1.000000
I squared distance to Haar, t = 1..4: 0.000000 0.000000 0.000000 0.000000
input state polar, azimuth (rad): 0.8 0.5
measured state polar, azimuth (rad): 1.1 0.9
input Bloch vector m: 0.629539 0.343919 0.696707
measured Bloch vector n: 0.553983 0.698107 0.453596
component products: m 0.150844, n 0.175424
sums of fourth powers: s_m 0.406673, s_n 0.374032
Haar <p^k>, k = 1..6: 0.500000 0.333333 0.250000 0.200000 0.166667 0.142857
T <p^k>, k = 1..6: 0.500000 0.333333 0.269846 0.241968 0.227483 0.218405
O <p^k>, k = 1..6: 0.500000 0.333333 0.250000 0.202275 0.172355 0.152253
I <p^k>, k = 1..6: 0.500000 0.333333 0.250000 0.200000 0.166667 0.142896
T error at k = 3: group sum 1.984622e-02, formula 1.984622e-02
O error at k = 4: group sum 2.275301e-03, formula 2.275301e-03
I error at k = 6: group sum 3.876699e-05
checks complete
```
